# Saturation of the Electron Density in Silicon-Doped GaAs: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Amphoteric silicon in GaAs: saturation of the electron density.

Result under test: if acceptor/donor = (n/n0)^2 and n = donor - acceptor,
then x = n/n0 solves x^3 + s x^2 + x - s = 0 with s = S/n0, and x -> 1
as the total silicon density S grows.  With holes kept, the net doping
donor - acceptor tends to n0 - ni^2/n0 instead.

Symbols: S total silicon, D silicon on Ga sites (donors), A silicon on As
sites (acceptors), n and p electron and hole densities at the anneal,
ni intrinsic density, g free energy of moving one silicon from a Ga to an
As site with electrons counted from the conduction band edge.
Densities are in units of 1e18 cm^-3 = 1e24 m^-3; energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad, trapezoid, cumulative_trapezoid

UNIT = 1e24                      # m^-3 in one density unit
q = const.e
T = 850.0 + const.zero_Celsius
kT = const.k * T / q

# Rough typical parameters of GaAs and of a silicon implant
n0 = 2.0
eps_r = 12.9
lattice = 0.565e-9
mass_gamma, mass_L, mass_X, mass_hole = 0.067, 0.56, 0.85, 0.53
offset_L, offset_X = 0.28, 0.45
gap = 1.519 - 5.405e-4 * T**2 / (T + 204.0)
depth_mean, straggle = 85e-9, 44e-9
surface_barrier = 0.7
vacancy_c = 0.05


def band_density(mass):
    return 2 * (2 * np.pi * mass * const.m_e * const.k * T
                / const.h**2)**1.5 / UNIT


valleys = [(band_density(mass_gamma), 0.0),
           (band_density(mass_L), offset_L),
           (band_density(mass_X), offset_X)]
Nc = sum(N * np.exp(-E / kT) for N, E in valleys)
Nv = band_density(mass_hole)
ni = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * kT))
site_density = 4 / lattice**3 / UNIT
eps = eps_r * const.epsilon_0


def total_from_x(x):
    return x * (1 + x**2) / (1 - x**2)


def ideal_x(s):
    """Positive root of the cubic."""
    return brentq(lambda x: x**3 + s * x**2 + x - s, 0, 1,
                  xtol=1e-16, rtol=1e-14)


def electrons_with_holes(S, n_sat, n_int):
    def balance(n):
        r = (n / n_sat)**2
        return n - n_int**2 / n - S * (1 - r) / (1 + r)
    return brentq(balance, min(n_int, n_sat), max(n_int, n_sat),
                  xtol=1e-14)


# Free energies per kT, minimised directly without any mass-action law
def mix(c, ref):
    return c * (np.log(c / ref) - 1)


def nested_minimum(F, outer, inner):
    """Outer coordinate of the minimum of a function of two variables."""
    def reduced(u):
        return minimize_scalar(lambda v: F(u, v), bounds=inner,
                               method="bounded",
                               options={"xatol": 1e-8}).fun
    return minimize_scalar(reduced, bounds=outer, method="bounded",
                           options={"xatol": 1e-9}).x


def net_by_minimum(S, g, band_gap):
    def F(net, log_m):
        m = np.exp(log_m)
        n, p = max(net, 0) + m, max(-net, 0) + m
        D, A = (S + net) / 2, (S - net) / 2
        return (mix(D, site_density) + mix(A, site_density) + g / kT * A
                + mix(n, Nc) + mix(p, Nv) + band_gap / kT * p)
    return nested_minimum(F, (-S, S), (-25, 5))


# Test: cubic against free-energy minimum, holes suppressed by a wide gap
g_test = -0.30
n_sat = Nc * np.exp(g_test / (2 * kT))
for S in (0.5, 3.0, 20.0, 150.0):
    direct = net_by_minimum(S, g_test, 4.0)
    assert abs(direct / (n_sat * ideal_x(S / n_sat)) - 1) < 1e-4

# Test: hole correction, for an n-type and for a p-type plateau
for g_case in (-0.30, -1.00):
    sat = Nc * np.exp(g_case / (2 * kT))
    for S in (0.3, 3.0, 100.0):
        n = electrons_with_holes(S, sat, ni)
        assert abs(net_by_minimum(S, g_case, gap) - (n - ni**2 / n)) < 1e-4
    n = electrons_with_holes(1e6, sat, ni)
    plateau = sat - ni**2 / sat
    assert abs((n - ni**2 / n) / plateau - 1) < 1e-4
    assert (plateau > 0) == (ni < sat)

# Test: slope, small-s law, large-s law and monotonic approach
for s in (0.2, 1.0, 8.0):
    d = 1e-4 * s
    slope = (ideal_x(s + d) - ideal_x(s - d)) / (2 * d)
    x = ideal_x(s)
    assert abs(slope * (1 + 4*x**2 - x**4) / (1 - x**2)**2 - 1) < 1e-5
assert abs((0.01 - ideal_x(0.01)) / 0.01**3 - 2) < 0.01
s = 1000.0
assert abs(s**3 * (1 - ideal_x(s) - 1 / (s + 1.5)) - 0.75) < 0.02
scan = np.array([ideal_x(s) for s in np.logspace(-3, 5, 200)])
assert np.all(np.diff(scan) > 0) and scan[-1] < 1 and scan[-1] > 0.9999

# Degenerate electrons in three valleys
u_grid = np.linspace(0, 8, 2001)


def fermi_half(eta):
    f = 2 * u_grid**2 / (1 + np.exp(u_grid**2 - eta))
    return 2 / np.sqrt(np.pi) * trapezoid(f, u_grid)


def electrons_at(eta):
    return sum(N * fermi_half(eta - E / kT) for N, E in valleys)


assert abs(fermi_half(-12) / np.exp(-12) - 1) < 1e-5
eta0 = brentq(lambda eta: electrons_at(eta) - n0, -20, 10)


def degenerate_electrons(S):
    def balance(eta):
        r = np.exp(2 * (eta - eta0))
        return electrons_at(eta) - S * (1 - r) / (1 + r)
    return electrons_at(brentq(balance, eta0 - 25, eta0, xtol=1e-13))


assert abs(degenerate_electrons(1e5 * n0) / n0 - 1) < 1e-4

# Neutral nearest-neighbour donor-acceptor pairs, point-charge binding
bond = lattice * np.sqrt(3) / 4
pair_energy = q / (4 * np.pi * eps * bond)
pair_K = 4 * np.exp(pair_energy / kT) / site_density


def electrons_with_pairs(S, sat):
    def balance(x):
        D = sat * x / (1 - x**2)
        return D * (1 + x**2) + 2 * pair_K * D**2 * x**2 - S
    return sat * brentq(balance, 1e-12, 1 - 1e-12, xtol=1e-15)


def net_with_pairs_by_minimum(S, g):
    def F(net, fraction):
        P = fraction * (S - net) / 2
        D, A = (S + net) / 2 - P, (S - net) / 2 - P
        return (mix(D, site_density) + mix(A, site_density)
                + mix(P, 4 * site_density) + g / kT * (A + P)
                - pair_energy / kT * P + mix(net, Nc))
    return nested_minimum(F, (0, S), (1e-10, 1 - 1e-10))


for S in (5.0, 100.0):
    direct = net_with_pairs_by_minimum(S, g_test)
    assert abs(direct / electrons_with_pairs(S, n_sat) - 1) < 1e-4
assert abs(electrons_with_pairs(1e8, n0) / n0 - 1) < 1e-3

# Doubly negative silicon-vacancy complexes, density D*c*x^3
vacancy_x = brentq(lambda x: 1 - x**2 - 2 * vacancy_c * x**3, 0, 1)


def vacancy_balance(x, s):
    D = s / (1 + x**2 + vacancy_c * x**3)
    return x - D * (1 - x**2 - 2 * vacancy_c * x**3)


finite_x = brentq(lambda x: vacancy_balance(x, 1e6), 0, 1)
assert abs(finite_x - vacancy_x) < 1e-5 and vacancy_x < 1


# Implanted profile: depth integration and room-temperature depletion
def depletion(z, density):
    """Width (m) and lost sheet density (m^-2) under the surface barrier."""
    potential = q / eps * cumulative_trapezoid(z * density, z, initial=0)
    sheet = cumulative_trapezoid(density, z, initial=0)
    width = np.interp(surface_barrier, potential, z)
    return width, np.interp(width, z, sheet)


z = np.linspace(0, depth_mean + 7 * straggle, 3001)
uniform_width, _ = depletion(z, np.full_like(z, n0 * UNIT))
expected = np.sqrt(2 * eps * surface_barrier / (q * n0 * UNIT))
assert abs(uniform_width / expected - 1) < 1e-3

implants = []
for dose_cm2 in (1e13, 1e14, 1e15):
    dose = dose_cm2 * 1e4
    peak = dose / (np.sqrt(2 * np.pi) * straggle) / UNIT
    silicon = peak * np.exp(-(z - depth_mean)**2 / (2 * straggle**2))
    electrons = n0 * np.array([ideal_x(s) for s in silicon / n0])
    sheet = trapezoid(electrons, z) * UNIT
    x_peak = ideal_x(peak / n0)

    def layer_width(x):
        ratio = peak / n0 / total_from_x(x)
        half = straggle * np.sqrt(2 * np.log(max(ratio, 1.0)))
        return half + min(half, depth_mean)

    by_levels = n0 * UNIT * quad(layer_width, 0, x_peak, limit=300)[0]
    assert abs(by_levels / sheet - 1) < 1e-4
    width, lost = depletion(z, electrons * UNIT)
    implants.append((dose_cm2, peak, n0 * x_peak, sheet / 1e4,
                     100 * sheet / dose, width * 1e9, lost / 1e4))
assert implants[0][4] > implants[1][4] > implants[2][4]

debye = np.sqrt(eps * const.k * T / (q**2 * n0 * UNIT))
bohr = const.physical_constants["Bohr radius"][0] * eps_r / mass_gamma
mott = (0.25 / bohr)**3 / 1e6

print("Densities in 1e18 cm^-3 unless a unit is given")
print(f"anneal temperature = {T:.2f} K, kT = {kT:.4f} eV")
print(f"chosen saturation density n0 = {n0:.2f}")
print(f"masses/m_e: Gamma {mass_gamma}, L {mass_L}, X {mass_X},"
      f" hole {mass_hole}")
print(f"valley offsets: L {offset_L} eV, X {offset_X} eV")
print(f"band gap at anneal = {gap:.3f} eV")
print(f"effective Nc = {Nc:.2f}, Nv = {Nv:.1f}")
print(f"transfer free energy g = {2 * kT * np.log(n0 / Nc):.3f} eV")
for x in (0.5, 0.9, 0.99):
    print(f"total Si for n = {x} n0: s = {total_from_x(x):.3f},"
          f" S = {n0 * total_from_x(x):.2f}")
print("Ideal model: S, n, D, A, activation n/S (%), Si ions per electron")
for S in (0.1, 1.0, 2.0, 10.0, 100.0):
    x = ideal_x(S / n0)
    D = S / (1 + x**2)
    print(f"  {S:6.1f} {n0*x:8.4f} {D:8.4f} {S-D:8.4f}"
          f" {100*n0*x/S:7.2f} {S/(n0*x):7.2f}")
print(f"intrinsic density ni = {ni:.4f}")
print(f"net plateau n0 - ni^2/n0 = {n0 - ni**2/n0:.4f}")
print(f"pair binding = {pair_energy:.3f} eV,"
      f" pair constant = {pair_K*1e-18:.2e} cm^3")
print("Corrections: S, ideal n, net with holes, degenerate n, n with pairs")
for S in (1.0, 10.0, 100.0):
    n = electrons_with_holes(S, n0, ni)
    print(f"  {S:6.1f} {n0*ideal_x(S/n0):8.4f} {n-ni**2/n:8.4f}"
          f" {degenerate_electrons(S):8.4f}"
          f" {electrons_with_pairs(S, n0):8.4f}")
print(f"vacancy complexes c = {vacancy_c}: plateau = {vacancy_x:.4f} n0"
      f" = {n0*vacancy_x:.3f}")
print(f"implant range = {depth_mean*1e9:.0f} nm,"
      f" straggle = {straggle*1e9:.0f} nm")
print("Implants: dose (cm^-2), peak Si, peak n, sheet n (cm^-2),")
print("  activation (%), depletion width (nm), depleted sheet (cm^-2)")
for row in implants:
    print("  {:.0e} {:7.3f} {:7.4f} {:.3e} {:6.2f} {:6.1f} {:.2e}"
          .format(*row))
print(f"surface barrier = {surface_barrier:.1f} V,"
      f" relative permittivity = {eps_r}")
print(f"Debye length at n0 and anneal = {debye*1e9:.2f} nm,"
      f" (Debye/straggle)^2 = {(debye/straggle)**2:.4f}")
print(f"donor Bohr radius = {bohr*1e9:.2f} nm,"
      f" Mott density = {mott:.2e} cm^-3")
print("all tests passed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 220, in <module>
    assert abs(by_levels / sheet - 1) < 1e-4
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The fault was in the program's numerical integration, not in the physics. The integral over density levels has an integrand of about 1e-7 (a width in metres), while the integrator's default absolute error allowance is about 1.5e-8, so it could stop before reaching the accuracy the test demands. The absolute allowance is now zero and a relative accuracy of 1e-8 is requested. The tested quantity, its tolerance of 1e-4 and all other tests are unchanged.

Repair:

```diff
@@ -217,5 +217,7 @@
         return half + min(half, depth_mean)
 
-    by_levels = n0 * UNIT * quad(layer_width, 0, x_peak, limit=300)[0]
+    # widths are about 1e-7 m, so only a relative error goal is meaningful
+    by_levels = n0 * UNIT * quad(layer_width, 0, x_peak, limit=300,
+                                 epsabs=0, epsrel=1e-8)[0]
     assert abs(by_levels / sheet - 1) < 1e-4
     width, lost = depletion(z, electrons * UNIT)
```

Output now:

```
Densities in 1e18 cm^-3 unless a unit is given
anneal temperature = 1123.15 K, kT = 0.0968 eV
chosen saturation density n0 = 2.00
masses/m_e: Gamma 0.067, L 0.56, X 0.85, hole 0.53
valley offsets: L 0.28 eV, X 0.45 eV
band gap at anneal = 1.005 eV
effective Nc = 8.74, Nv = 70.1
transfer free energy g = -0.285 eV
total Si for n = 0.5 n0: s = 0.833, S = 1.67
total Si for n = 0.9 n0: s = 8.574, S = 17.15
total Si for n = 0.99 n0: s = 98.507, S = 197.01
Ideal model: S, n, D, A, activation n/S (%), Si ions per electron
     0.1   0.0995   0.0998   0.0002   99.51    1.00
     1.0   0.7522   0.8761   0.1239   75.22    1.33
     2.0   1.0874   1.5437   0.4563   54.37    1.84
    10.0   1.6868   5.8434   4.1566   16.87    5.93
   100.0   1.9612  50.9806  49.0194    1.96   50.99
intrinsic density ni = 0.1375
net plateau n0 - ni^2/n0 = 1.9905
pair binding = 0.456 eV, pair constant = 2.01e-20 cm^3
Corrections: S, ideal n, net with holes, degenerate n, n with pairs
     1.0   0.7522   0.7431   0.7571   0.7501
    10.0   1.6868   1.6773   1.6930   1.6649
   100.0   1.9612   1.9517   1.9622   1.9382
vacancy complexes c = 0.05: plateau = 0.9554 n0 = 1.911
implant range = 85 nm, straggle = 44 nm
Implants: dose (cm^-2), peak Si, peak n, sheet n (cm^-2),
  activation (%), depletion width (nm), depleted sheet (cm^-2)
  1e+13   0.907  0.7058 8.296e+12  82.96   49.2 1.67e+12
  1e+14   9.067  1.6616 2.674e+13  26.74   28.2 3.32e+12
  1e+15  90.669  1.9573 4.011e+13   4.01   23.2 4.26e+12
surface barrier = 0.7 V, relative permittivity = 12.9
Debye length at n0 and anneal = 5.87 nm, (Debye/straggle)^2 = 0.0178
donor Bohr radius = 10.19 nm, Mott density = 1.48e+16 cm^-3
all tests passed
```
